# Quadrupoles and the power-law tail of silicon's force constants: a program that tests the result

```python
"""
Result under test: in a diamond-structure insulator with zero Born charges,
dynamical quadrupoles +Q and -Q on the two sublattices give
  C_NA(q) = (4 pi/vol) s s' Q^2 t_a(q) t_b(q) / (eps q^2),  t_x = q_y q_z, cyclic,
and a force-constant tail s s' (Q^2/eps) t_a(grad) t_b(grad) (1/r), falling as r^-5.
Symbols: vol cell volume, eps electronic dielectric constant, s = +1 or -1
sublattice sign, q wavevector, r separation. Atomic units inside the program.
Test system: stretched bonds draw charge from their end atoms, every atom has
a polarizable dipole, and all charge clouds are Gaussians on a full lattice.
"""
import itertools
import numpy as np
import scipy.constants as sc
import sympy as sp

bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
hartree_J = sc.physical_constants["Hartree energy"][0]
hartree_eV = hartree_J / sc.e
to_N_per_m = hartree_J / (bohr_nm * 1e-9) ** 2

# Rough silicon-like inputs
a_nm, eps_target, Q_target = 0.543, 12.0, 13.0
phonon_eV, mass_u = 0.064, 28.0
width = 2.2                                  # Gaussian width, bohr
a = a_nm / bohr_nm
vol = a**3 / 4
coul = 4 * np.pi / vol
prim = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
recip = 2 * np.pi * np.linalg.inv(prim).T
bonds = a / 4 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
bond_length = np.linalg.norm(bonds[0])
normals = bonds / bond_length

ints = np.array(list(itertools.product(range(-5, 6), repeat=3)))
G = ints @ recip
G = G[np.linalg.norm(G, axis=1) < 3.5]
G = G[np.argsort(np.linalg.norm(G, axis=1))]  # first entry is G = 0
site2 = np.exp(-1j * G @ bonds[0])
half_G = np.exp(-0.5j * G @ bonds.T)

# Dipole stiffness that gives the chosen dielectric constant
G2 = np.sum(G[1:]**2, axis=1)
local = coul / 3 * np.sum(np.exp(-width**2 * G2) * abs(1 + site2[1:])**2 / 2)
stiffness = 2 * coul / (eps_target - 1) - local
assert stiffness > 0


def charge_vectors(q, bond_amp, site_amp):
    """Charge at q+G per unit displacement (B) and per unit dipole (D)."""
    K = q[:, None, :] + G[None, :, :]
    K2 = np.sum(K**2, axis=2)
    cloud = np.exp(-width**2 * K2 / 2)[..., None]
    half_q = np.exp(-0.5j * q @ bonds.T)
    half = half_q[:, None, :] * half_G[None, :, :]
    weight = half * (1 - half.real)
    neighbour = np.conj(half_q)**2            # exp(+i q.d) for each bond d
    B1 = -bond_amp * (weight @ normals)
    B2 = bond_amp * ((weight * neighbour[:, None, :]) @ normals)
    if site_amp != 0:
        # on-site quadrupoles driven by motion relative to the four neighbours
        pair = K[..., [1, 2, 0]] * K[..., [2, 0, 1]]
        gamma = neighbour.mean(axis=1)[:, None]
        B1 = B1 - site_amp * pair * (1 + np.conj(gamma) * site2)[..., None]
        B2 = B2 + site_amp * pair * (gamma + site2)[..., None]
    D1 = -1j * K * cloud
    D2 = D1 * site2[None, :, None]
    B = np.concatenate([B1, B2], axis=2) * cloud
    return K2, B, np.concatenate([D1, D2], axis=2)


def full_matrix(q, bond_amp, site_amp=0.0):
    """Force-constant matrix with every Coulomb term, dipoles relaxed."""
    K2, B, D = charge_vectors(q, bond_amp, site_amp)
    v = (coul / K2)[..., None]
    Bv = np.conj(B * v).swapaxes(1, 2)
    Dv = np.conj(D * v).swapaxes(1, 2)
    BD = Bv @ D
    DD = Dv @ D + stiffness * np.eye(6)
    return Bv @ B - BD @ np.linalg.solve(DD, np.conj(BD).swapaxes(1, 2))


def zero_field_response(q, bond_amp, site_amp=0.0):
    """Macroscopic charge, dielectric function and matrix without G = 0."""
    K2, B, D = [x[0] for x in charge_vectors(np.array([q]), bond_amp, site_amp)]
    v = coul / K2
    v0 = v[0]
    v[0] = 0
    A = D.conj().T @ (v[:, None] * D) + stiffness * np.eye(6)
    W = D.conj().T @ (v[:, None] * B)
    X = np.linalg.solve(A, W)
    rho = B[0] - D[0] @ X
    eps_q = 1 + v0 * (D[0] @ np.linalg.solve(A, D[0].conj())).real
    rest = B.conj().T @ (v[:, None] * B) - W.conj().T @ X
    return rho, eps_q, rest, v0


def quadrupoles(bond_amp, site_amp):
    h = 1e-3
    rho = zero_field_response(np.array([0, h, h]), bond_amp, site_amp)[0]
    return -rho[0].real / h**2, -rho[3].real / h**2


# Site symmetry: average a random response tensor over the 24 operations of Td
rng = np.random.default_rng(1)
T = rng.normal(size=(3, 3, 3))
T = T + T.transpose(0, 2, 1)
average = np.zeros((3, 3, 3))
count = 0
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            R = np.diag(signs) @ np.eye(3)[list(perm)]
            average += np.einsum("ai,bj,ck,ijk->abc", R, R, R, T)
            count += 1
average /= count
pattern = np.zeros((3, 3, 3))
for perm in itertools.permutations(range(3)):
    pattern[perm] = 1
assert count == 24 and abs(average[0, 1, 2]) > 1e-3
assert np.allclose(average, average[0, 1, 2] * pattern, atol=1e-12)

# Set the quadrupole; prepare a control lattice in which it is cancelled
bond_amp = Q_target / quadrupoles(1.0, 0.0)[0]
site_cancel = -Q_target / quadrupoles(0.0, 1.0)[0]
Q1, Q2 = quadrupoles(bond_amp, 0.0)
Q_control = quadrupoles(bond_amp, site_cancel)[0]
Q_bare = bond_amp * bond_length**2 / 4 * np.sum(np.prod(normals, axis=1))
h = 1e-3
rho_x, eps, _, _ = zero_field_response(np.array([h, 0, 0]), bond_amp)
born = -rho_x[0].imag / h
assert abs(born) < 1e-3 and abs(Q1 + Q2) < 1e-3 * abs(Q1)
assert abs(Q_control) < 1e-4 * abs(Q1)

# Separation of the macroscopic term at a general wavevector
q_gen = np.array([0.11, -0.07, 0.20])
rho, eps_q, rest, v0 = zero_field_response(q_gen, bond_amp)
direct = full_matrix(q_gen[None, :], bond_amp)[0]
split = rest + v0 * np.outer(rho.conj(), rho) / eps_q
assert np.allclose(direct, split, atol=1e-10)

# Angular dependence for relative motion along z, wavevector in the xy plane
mode = np.array([0, 0, 1, 0, 0, -1]) / np.sqrt(2)
q0 = 0.005
angles = np.array([0, np.pi / 8, np.pi / 4])
q_ring = q0 * np.stack([np.cos(angles), np.sin(angles), 0 * angles], axis=1)
ring = np.einsum("i,nij,j->n", mode, full_matrix(q_ring, bond_amp), mode).real
ring_rest = np.array([(mode @ zero_field_response(q, bond_amp)[2] @ mode).real
                      for q in q_ring])
step = ring[2] - ring[0]
step_formula = coul * Q1**2 * q0**2 / (2 * eps)
half_step = (ring[1] - ring[0]) / step
rest_share = (ring_rest[2] - ring_rest[0]) / step
assert abs(step / step_formula - 1) < 0.01
assert abs(half_step - 0.5) < 0.01 and abs(rest_share) < 0.01

# Fourth derivative of the (screened) Coulomb kernel
x, y, z, k = sp.symbols("x y z k", real=True)
radius = sp.sqrt(x**2 + y**2 + z**2)
kernel = sp.lambdify((x, y, z, k),
                     sp.diff(sp.exp(-k * radius) / radius, x, 2, y, 2), "numpy")


def tail_zz(r):
    d = np.linalg.norm(r, axis=-1)
    n = r / d[..., None]
    nx2, ny2 = n[..., 0]**2, n[..., 1]**2
    return Q1**2 / eps * (105 * nx2 * ny2 - 15 * (nx2 + ny2) + 3) / d**5


for point in ([1.0, 1.0, 0.0], [0.7, -1.2, 0.4]):
    expected = Q1**2 / eps * kernel(*point, 0.0)
    assert abs(tail_zz(np.array(point)) / expected - 1) < 1e-10
coefficient = float(kernel(1.0, 1.0, 0.0, 0.0)) * 2**2.5


def lattice_force_constants(N, steps, site_amp=0.0):
    """zz constants between like atoms separated by steps along [110]."""
    frac = np.fft.fftfreq(N)
    f1, f2 = np.meshgrid(frac, frac, indexing="ij")
    total = np.zeros(len(steps))
    for n3 in range(N // 2 + 1):
        f = np.stack([f1.ravel(), f2.ravel(), np.full(N * N, frac[n3])], axis=1)
        q = f @ recip
        q[np.sum(q**2, axis=1) < 1e-20] = [1e-4, 0, 0]
        value = full_matrix(q, bond_amp, site_amp)[:, 2, 2].real.mean()
        multiplicity = 1 if n3 in (0, N // 2) else 2
        total += multiplicity * value * np.cos(2 * np.pi * n3 * steps / N) / N
    return total


def image_sum(N, steps):
    cells = np.array([c for c in itertools.product(range(-6, 7), repeat=3)
                      if any(c)])
    return np.array([tail_zz(m * prim[2] + N * cells @ prim).sum() for m in steps])


steps = np.array([3, 4, 6, 8, 10, 12])
distance = steps * np.linalg.norm(prim[2])
phi = lattice_force_constants(32, steps) - image_sum(32, steps)
law = tail_zz(steps[:, None] * prim[2])
ratio = phi / law
slope = np.log(abs(phi[5] / phi[3])) / np.log(distance[5] / distance[3])
u8, u12 = 1 / distance[3]**2, 1 / distance[5]**2
limit = (ratio[5] * u8 - ratio[3] * u12) / (u8 - u12)
exp_failure = phi[5] * phi[1] / phi[3]**2
assert abs(ratio[5] - 1) < 0.10
assert abs(limit - 1) < 0.02       # remaining corrections fall as r^-4
assert abs(slope + 5) < 0.3
assert exp_failure > 2

# Mesh change, and the control lattice without a quadrupole
eight = np.array([8])
raw24 = lattice_force_constants(24, eight)[0]
phi24 = raw24 - image_sum(24, eight)[0]
mesh_shift = phi24 / phi[3] - 1
control = lattice_force_constants(24, eight, site_cancel)[0] / raw24
assert abs(mesh_shift) < 0.01
assert abs(control) < 0.3

# Phonon scale and direction-dependent shift at one tenth of 2 pi/a
mass = mass_u * sc.atomic_mass / sc.m_e
omega = phonon_eV / hartree_eV
onsite = mass * omega**2 / 2
q_phonon = 0.1 * 2 * np.pi / a
stiffening = coul * Q1**2 * q_phonon**2 / (2 * eps)
shift_meV = 1e3 * phonon_eV * (np.sqrt(1 + stiffening / (mass * omega**2)) - 1)

# Neglected effects: free carriers at 300 K (static screening by classical point
# carriers) and dispersion forces (size only, from an isotropic polarizability)
temperature = 300.0
densities = [1e15, 1e18]
debye_nm = [1e9 * np.sqrt(eps * sc.epsilon_0 * sc.k * temperature
                          / (n * 1e6 * sc.e**2)) for n in densities]
far = steps[5] * prim[2]
carrier = [kernel(*far, bohr_nm / L) / kernel(*far, 0.0) for L in debye_nm]
raman_nm2, mean_energy_eV = 0.25, 4.0         # rough inputs
raman = raman_nm2 / bohr_nm**2
london = 0.75 * mean_energy_eV / hartree_eV * raman**2 / distance[0]**6
london_share = london / abs(law[0])

print(f"lattice constant (rough input): {a_nm:.3f} nm")
print(f"dielectric constant from response: {eps:.3f}")
print(f"Gaussian width of model clouds: {width * bohr_nm:.4f} nm")
print(f"Born charge from response: {born:.1e} e")
print(f"bare bond quadrupole: {Q_bare:.3f} e bohr")
print(f"dressed quadrupole, sublattice 1: {Q1:.3f} e bohr")
print(f"dressed quadrupole, sublattice 2: {Q2:.3f} e bohr")
print(f"dressed quadrupole, sublattice 1: {Q1 * bohr_nm:.4f} e nm")
print(f"[110] zz angular coefficient: {coefficient:.4f}")
print(f"angular step, lattice / formula: {step / step_formula:.5f}")
print(f"step fraction at 22.5 degrees: {half_step:.5f}")
print(f"step share of nonmacroscopic part: {rest_share:.1e}")
print("zz force constants along [110], like atoms:")
print("r (nm) | lattice (N/m) | r^-5 law (N/m) | ratio")
for d, p, t, s in zip(distance, phi, law, ratio):
    print(f"{d * bohr_nm:.3f} | {p * to_N_per_m:.4e} | "
          f"{t * to_N_per_m:.4e} | {s:.4f}")
print(f"ratio extrapolated to infinite r: {limit:.5f}")
print(f"log slope, steps 8 to 12: {slope:.3f}")
print(f"actual / exponential extrapolation at step 12: {exp_failure:.2f}")
print(f"mesh 24 versus 32, shift at step 8: {100 * mesh_shift:.3f} %")
print(f"control quadrupole: {Q_control:.1e} e bohr")
print(f"control / original at step 8, periodic images included: {control:.4f}")
print(f"optical phonon energy (rough input): {1e3 * phonon_eV:.0f} meV")
print(f"atomic mass (rough input): {mass_u:.0f} u")
print(f"on-site constant, nearest-neighbour estimate: {onsite * to_N_per_m:.1f} N/m")
print(f"r^-5 law at first distance / on-site: {law[0] / onsite:.2e}")
print(f"phonon wavevector, 0.1 of 2 pi/a: {q_phonon / bohr_nm:.3f} nm^-1")
print(f"phonon shift, [110] minus [100], leading order in q: {shift_meV:.3f} meV")
print(f"carrier temperature: {temperature:.0f} K")
for n, L, c in zip(densities, debye_nm, carrier):
    print(f"carriers {n:.0e} cm^-3: Debye length {L:.2f} nm")
    print(f"  screened / unscreened tail at last distance: {c:.4f}")
print(f"Raman polarizability slope (rough input): {raman_nm2:.2f} nm^2")
print(f"dispersion mean energy (rough input): {mean_energy_eV:.1f} eV")
print(f"dispersion size (isotropic estimate) / law, first distance, unscreened: {london_share:.3f}")
print(f"same with static screening: {london_share / eps**2:.2e}")
print("tests ok")
```

It prints:

```
lattice constant (rough input): 0.543 nm
dielectric constant from response: 12.000
Gaussian width of model clouds: 0.1164 nm
Born charge from response: -1.6e-05 e
bare bond quadrupole: 30.859 e bohr
dressed quadrupole, sublattice 1: 13.000 e bohr
dressed quadrupole, sublattice 2: -13.000 e bohr
dressed quadrupole, sublattice 1: 0.6879 e nm
[110] zz angular coefficient: 14.2500
angular step, lattice / formula: 1.00023
step fraction at 22.5 degrees: 0.49999
step share of nonmacroscopic part: 5.0e-04
zz force constants along [110], like atoms:
r (nm) | lattice (N/m) | r^-5 law (N/m) | ratio
1.152 | 1.4850e-01 | 6.3938e-02 | 2.3225
1.536 | 2.0232e-02 | 1.5173e-02 | 1.3335
2.304 | 1.9805e-03 | 1.9980e-03 | 0.9912
3.072 | 4.5434e-04 | 4.7415e-04 | 0.9582
3.840 | 1.5000e-04 | 1.5537e-04 | 0.9655
4.608 | 6.0751e-05 | 6.2439e-05 | 0.9730
ratio extrapolated to infinite r: 0.98474
log slope, steps 8 to 12: -4.962
actual / exponential extrapolation at step 12: 5.95
mesh 24 versus 32, shift at step 8: -0.052 %
control quadrupole: -1.1e-13 e bohr
control / original at step 8, periodic images included: 0.0464
optical phonon energy (rough input): 64 meV
atomic mass (rough input): 28 u
on-site constant, nearest-neighbour estimate: 219.8 N/m
r^-5 law at first distance / on-site: 2.91e-04
phonon wavevector, 0.1 of 2 pi/a: 1.157 nm^-1
phonon shift, [110] minus [100], leading order in q: 0.139 meV
carrier temperature: 300 K
carriers 1e+15 cm^-3: Debye length 130.94 nm
  screened / unscreened tail at last distance: 0.9999
carriers 1e+18 cm^-3: Debye length 4.14 nm
  screened / unscreened tail at last distance: 0.9293
Raman polarizability slope (rough input): 0.25 nm^2
dispersion mean energy (rough input): 4.0 eV
dispersion size (isotropic estimate) / law, first distance, unscreened: 0.201
same with static screening: 1.40e-03
tests ok
```
